**Band-bottom mass of a chain with alternating s levels**

For site levels +D and −D, nearest-neighbour matrix element −t and cation spacing a, the mass at the bottom of the lower band is m = ħ²√(D² + 4t²)/(4t²a²). Relative to the mass m₀ at D = 0, with t and a fixed, the ratio is m/m₀ = √(1 + (D/2t)²). The program obtains masses from finite differences of the lowest energy of real-space rings and asserts that they agree with these formulas. It also asserts the full spectrum, the site weights, the limits of small and large D, and the formulas used for second-neighbour hopping, for overlap at D = 0 and for nonparabolicity. For t = 1 eV, D = 0.5 eV and a = 0.33 nm, the output gives m = 0.361 free-electron masses, 3.08 percent above m₀. With t fixed and the mean site level at zero energy, trial values of second-neighbour hopping (0.05 eV, the same for both cations) and overlap (0.05) shift the mass by −17 and +22 percent, but change the ratio m/m₀ by less than one percent. Random order of the same levels gives a localization length of about 1.8 nm in the one-dimensional chain, at one thermal energy (300 K) above the ordered band bottom.

## Numerical verification

```python
"""Lower-band-bottom mass of a chain with alternating s levels.

Result under test:
    m = hbar^2 sqrt(D^2 + 4 t^2) / (4 t^2 a^2)
    m / m0 = sqrt(1 + (D / (2 t))^2)
D: half the difference of neighbouring site levels (eV)
t: hopping strength, matrix element -t (eV)
a: distance between neighbouring cations (nm)
m0: mass at D = 0, with t and a unchanged
Masses are in units of the free-electron mass.
The numerical masses come from real-space rings, not from the band formula.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

HBAR2_OVER_ME = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2
SITES = 8


def ring_matrices(D, t, twist=0.0, t2=0.0, overlap=0.0, sites=SITES):
    """Hamiltonian and overlap; bonds across the ring's end carry the twist."""
    levels = D * (-1.0) ** np.arange(sites)
    H = np.diag(levels).astype(complex)
    S = np.eye(sites, dtype=complex)
    for i in range(sites):
        for distance, hop, s in ((1, t, overlap), (2, t2, 0.0)):
            j = i + distance
            phase = np.exp(1j * twist) if j >= sites else 1.0
            j %= sites
            H[i, j] -= hop * phase
            H[j, i] -= hop * np.conj(phase)
            S[i, j] += s * phase
            S[j, i] += s * np.conj(phase)
    return H, S


def lowest_energy(x, D, t, t2=0.0, overlap=0.0):
    """Lowest ring energy at x = k a."""
    H, S = ring_matrices(D, t, SITES * x, t2, overlap)
    return eigh(H, S, eigvals_only=True)[0]


def ring_mass(D, t, a, t2=0.0, overlap=0.0):
    """Mass from a five-point second difference of the ring energy."""
    h = 0.02
    e = [lowest_energy(n * h, D, t, t2, overlap) for n in (-2, -1, 0, 1, 2)]
    curvature = (-e[0] + 16*e[1] - 30*e[2] + 16*e[3] - e[4]) / (12 * h**2)
    return HBAR2_OVER_ME / (a**2 * curvature)


def formula_mass(D, t, a):
    return HBAR2_OVER_ME * np.sqrt(D**2 + 4*t**2) / (4 * t**2 * a**2)


def formula_ratio(D, t):
    return np.sqrt(1 + (D / (2*t))**2)


def growth_rate(levels, energy, t):
    """Mean logarithmic growth per site of a solution along an open chain."""
    previous, current, log_growth = 0.3, 1.0, 0.0
    for level in levels:
        previous, current = current, (level - energy) / t * current - previous
        size = abs(previous) + abs(current)
        log_growth += np.log(size)
        previous /= size
        current /= size
    return log_growth / len(levels)


# Mass and ratio over weak, moderate and strong level alternation.
for D_test, t_test, a_test in ((0.0, 0.7, 0.4), (0.3, 1.2, 0.3),
                               (1.7, 0.8, 0.35), (4.0, 0.6, 0.5)):
    numerical = ring_mass(D_test, t_test, a_test)
    reference = ring_mass(0.0, t_test, a_test)
    assert np.isclose(numerical, formula_mass(D_test, t_test, a_test), rtol=1e-6)
    assert np.isclose(numerical / reference, formula_ratio(D_test, t_test), rtol=1e-6)

# Complete spectrum of a larger ring, including both bands.
D_test, t_test, sites_test = 0.6, 0.9, 20
H, S = ring_matrices(D_test, t_test, sites=sites_test)
x_allowed = 2*np.pi*np.arange(sites_test//2) / sites_test
root = np.sqrt(D_test**2 + 4*t_test**2*np.cos(x_allowed)**2)
assert np.allclose(eigh(H, S, eigvals_only=True),
                   np.sort(np.concatenate((-root, root))), atol=1e-11)

# Worked example: round values in a rough oxide-semiconductor regime.
D, t, a = 0.5, 1.0, 0.33
temperature = 300.0
density_cm3 = 1e19
mass = ring_mass(D, t, a)
mass0 = ring_mass(0.0, t, a)
ratio = mass / mass0

# Unequal site weights and the reduced bond sum explain the heavier mass.
H, S = ring_matrices(D, t)
energies, states = eigh(H, S)
ground = states[:, 0]
low_weight = np.sum(abs(ground[1::2])**2)
bond_sum = np.real(np.sum(np.conj(ground) * np.roll(ground, -1)))
assert np.isclose(1 / bond_sum, ratio, rtol=1e-6)
assert np.isclose(bond_sum, 2*t/np.sqrt(D**2 + 4*t**2), atol=1e-11)
assert np.isclose(low_weight, 0.5*(1 + D/np.sqrt(D**2 + 4*t**2)), atol=1e-11)

# Weak and strong alternation limits, and the level offset that doubles mass.
weak_D = 0.1*t
weak_increase = ring_mass(weak_D, t, a)/mass0 - 1
assert np.isclose(weak_increase, weak_D**2/(8*t**2), rtol=2e-3)
strong_D = 40*t
indirect_mass = ring_mass(0.0, t**2/(2*strong_D), 2*a)
assert np.isclose(ring_mass(strong_D, t, a), indirect_mass, rtol=2e-3)
doubling_D = 2*np.sqrt(3)*t
assert np.isclose(ring_mass(doubling_D, t, a)/mass0, 2, rtol=1e-6)

# Second-neighbour hopping and nonorthogonal neighbouring orbitals.
t2, overlap = 0.05*t, 0.05
mass_t2 = ring_mass(D, t, a, t2=t2)
mass0_t2 = ring_mass(0.0, t, a, t2=t2)
expected_t2 = HBAR2_OVER_ME/(a**2*(2*t/formula_ratio(D, t) + 8*t2))
assert np.isclose(mass_t2, expected_t2, rtol=1e-6)
mass_overlap = ring_mass(D, t, a, overlap=overlap)
mass0_overlap = ring_mass(0.0, t, a, overlap=overlap)
assert np.isclose(mass0_overlap/mass0, (1 + 2*overlap)**2, rtol=1e-6)

# Filling and temperature: use hbar*k/v at a representative wave number.
thermal_energy = const.k*temperature/const.e
k_fermi = (3*np.pi**2*density_cm3*1e-21)**(1/3)  # nm^-1
fermi_energy = HBAR2_OVER_ME*k_fermi**2/(2*mass)
k_thermal = np.sqrt(2*mass*thermal_energy/HBAR2_OVER_ME)


def velocity_mass(k):
    x, h = k*a, 1e-3
    slope = (lowest_energy(x+h, D, t) - lowest_energy(x-h, D, t))/(2*h)
    return HBAR2_OVER_ME*x/(a**2*slope)


fermi_factor = velocity_mass(k_fermi)/mass
thermal_factor = velocity_mass(k_thermal)/mass
for k_value, factor in ((k_fermi, fermi_factor), (k_thermal, thermal_factor)):
    expansion = 1 + (k_value*a)**2*(2/3 - 1/(2*ratio**2))
    assert np.isclose(factor, expansion, atol=3e-4)

# Random order localizes the chain; regular alternation does not.
chain_length = 150000
probe_energy = energies[0] + thermal_energy
regular_levels = D*(-1.0)**np.arange(chain_length)
regular_rate = growth_rate(regular_levels, probe_energy, t)
random_rates = []
for seed in (12, 37):
    rng = np.random.default_rng(seed)
    levels = rng.permutation(regular_levels)
    random_rates.append(growth_rate(levels, probe_energy, t))
random_rate = np.mean(random_rates)
assert abs(regular_rate) < 1e-3
assert random_rate > 0.05
# Finite random chains have a small statistical spread.
assert abs(random_rates[0]-random_rates[1]) < 0.05*random_rate
localization_length = a/random_rate

print(f"Input half level difference D: {D:.2f} eV")
print(f"Input hopping t: {t:.2f} eV")
print(f"Input neighbour spacing a: {a:.2f} nm")
print(f"hbar^2 / free-electron mass: {HBAR2_OVER_ME:.5f} eV nm^2")
print(f"Square root of D^2 + 4 t^2: {np.sqrt(D**2+4*t**2):.4f} eV")
print(f"Lower-band bottom energy: {energies[0]:.4f} eV")
print(f"Mass at D = 0: {mass0:.4f} free-electron masses")
print(f"Mass with alternation: {mass:.4f} free-electron masses")
print(f"Mass with alternation: {mass*const.m_e:.3e} kg")
print(f"Mass increase: {mass-mass0:.4f} free-electron masses")
print(f"Mass ratio m/m0: {ratio:.5f} (no unit)")
print(f"Fractional increase: {100*(ratio-1):.3f} percent")
print(f"Small-D estimate of increase: {100*D**2/(8*t**2):.3f} percent")
print(f"Weight on low-level sites: {low_weight:.4f} (no unit)")
print(f"Bond factor 2uv: {bond_sum:.4f} (no unit)")
for D_table in (0.25, 1.0, 2.0):
    table_ratio = ring_mass(D_table, t, a)/mass0
    print(f"Mass ratio for D = {D_table:.2f} eV: {table_ratio:.4f} (no unit)")
print(f"D that doubles the mass: {doubling_D:.3f} eV")
print(f"Trial second-neighbour hopping: {t2:.3f} eV")
print(f"Mass with second-neighbour hopping: {mass_t2:.4f} free-electron masses")
print(f"Mass change from that hopping: {100*(mass_t2/mass-1):.2f} percent")
print(f"Ratio m/m0 with that hopping: {mass_t2/mass0_t2:.4f} (no unit)")
print(f"Trial neighbour overlap: {overlap:.3f} (no unit)")
print(f"Mass with overlap: {mass_overlap:.4f} free-electron masses")
print(f"Mass change from overlap: {100*(mass_overlap/mass-1):.2f} percent")
print(f"Ratio m/m0 with overlap: {mass_overlap/mass0_overlap:.4f} (no unit)")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal_energy:.4f} eV")
print(f"Trial carrier density: {density_cm3:.1e} cm^-3")
print(f"Fermi wave number, isotropic 3D estimate: {k_fermi:.4f} nm^-1")
print(f"Fermi energy, parabolic 3D estimate: {fermi_energy:.4f} eV")
print(f"hbar*k/v mass change at Fermi k: {100*(fermi_factor-1):.3f} percent")
print(f"hbar*k/v mass change at thermal k: {100*(thermal_factor-1):.3f} percent")
print(f"Energy used for localization: {probe_energy:.4f} eV")
print(f"Random-chain localization length: {localization_length:.2f} nm")
print("all assertions hold")
```

Running it gives:

```
Input half level difference D: 0.50 eV
Input hopping t: 1.00 eV
Input neighbour spacing a: 0.33 nm
hbar^2 / free-electron mass: 0.07620 eV nm^2
Square root of D^2 + 4 t^2: 2.0616 eV
Lower-band bottom energy: -2.0616 eV
Mass at D = 0: 0.3499 free-electron masses
Mass with alternation: 0.3606 free-electron masses
Mass with alternation: 3.285e-31 kg
Mass increase: 0.0108 free-electron masses
Mass ratio m/m0: 1.03078 (no unit)
Fractional increase: 3.078 percent
Small-D estimate of increase: 3.125 percent
Weight on low-level sites: 0.6213 (no unit)
Bond factor 2uv: 0.9701 (no unit)
Mass ratio for D = 0.25 eV: 1.0078 (no unit)
Mass ratio for D = 1.00 eV: 1.1180 (no unit)
Mass ratio for D = 2.00 eV: 1.4142 (no unit)
D that doubles the mass: 3.464 eV
Trial second-neighbour hopping: 0.050 eV
Mass with second-neighbour hopping: 0.2990 free-electron masses
Mass change from that hopping: -17.09 percent
Ratio m/m0 with that hopping: 1.0255 (no unit)
Trial neighbour overlap: 0.050 (no unit)
Mass with overlap: 0.4392 free-electron masses
Mass change from overlap: 21.79 percent
Ratio m/m0 with overlap: 1.0375 (no unit)
Temperature: 300 K
Thermal energy: 0.0259 eV
Trial carrier density: 1.0e+19 cm^-3
Fermi wave number, isotropic 3D estimate: 0.6665 nm^-1
Fermi energy, parabolic 3D estimate: 0.0469 eV
hbar*k/v mass change at Fermi k: 0.959 percent
hbar*k/v mass change at thermal k: 0.526 percent
Energy used for localization: -2.0357 eV
Random-chain localization length: 1.77 nm
all assertions hold
```
